# Linear programming test for reachable cation compositions in atomic layer deposition

**Result.** Suppose that cycle type \(j\) of an atomic layer deposition (ALD) process adds a fixed vector \(a_j\) of metal atoms per nm², whatever was deposited before it. Let these vectors be the columns of an \(m\times n\) matrix \(A\), and let \(x\) hold the target cation fractions. Exactly one of two statements is true:

- (R) there are weights \(w\ge 0\) with \(Aw=x\), and the cycle fractions \(f_j=w_j/\sum_k w_k\) give the target;
- (I) there is a vector \(y\) with \(y\cdot a_j\ge 0\) for every \(j\) and \(y\cdot x<0\), and no recipe of any length or order gives the target.

The linear programs

\[
r=\min_{w\ge0}\|x-Aw\|_1=\max\{-y\cdot x:\;A^{T}y\ge0,\;|y_i|\le1\}
\tag{1}
\]

decide between them. If \(r=0\), the first returns the recipe; if \(r>0\), the second returns the proof of impossibility.

## Conventions and assumptions

Only metals are counted; oxygen and ligands are left out. Uptakes satisfy \(a_{ij}\ge0\), and each \(a_j\) has a positive sum \(\sigma_j=\sum_i a_{ij}\). A cycle that adds no metal, such as a purely organic molecular-layer cycle, cannot change the cation ratio and is dropped. The target obeys \(x_i\ge0\), \(\sum_i x_i=1\). The composition is the average over the film; its variation with depth is a separate question.

If cycle \(j\) runs \(n_j\) times, additivity gives the deposit \(An\), with \(S=\sum_j\sigma_jn_j>0\) metal atoms per nm². The composition is \(x\) if and only if \(An=Sx\). Dividing by \(S\) and setting \(w=n/S\) gives \(Aw=x\). So \(w_j\) is the number of cycles per deposited metal atom per nm², with unit nm².

Cycle fractions are not atom fractions. Cycle \(j\) supplies the share \(p_j=\sigma_jw_j\) of the metal atoms, whereas its share of the cycles is \(f_j=(p_j/\sigma_j)/\sum_k(p_k/\sigma_k)\).

Two simple cases show the content. If every metal has its own pure cycle with uptake \(u_i\), then \(w_i=x_i/u_i\) and every composition is reachable. With two metals, let \(c_j\) be the fraction of metal 2 in the deposit of cycle \(j\). The film has fraction \(\sum_jp_jc_j\) with \(p_j\ge0\), \(\sum_jp_j=1\), so the reachable interval runs from \(\min_jc_j\) to \(\max_jc_j\). Two cycles with \(c_1<x_2<c_2\) need \(p_2=(x_2-c_1)/(c_2-c_1)\) and \(p_1=1-p_2\). With more metals the interval becomes the convex hull of the cycle compositions, and (1) tests membership in it.

## Why one alternative must hold

**Both cannot hold.** If \(Aw=x\), \(w\ge0\), and \(y\) is as in (I), then \(0>y\cdot x=\sum_jw_j\,y\cdot a_j\ge0\), a contradiction.

**The reachable cone is closed.** Let \(K=\{Aw:w\ge0\}\). Suppose a point of \(K\) uses linearly dependent columns with positive weights. Then \(\sum_jc_ja_j=0\) for some nonzero \(c\) on those columns, with its sign chosen so that some \(c_j>0\). Replace \(w\) by \(w-tc\), where \(t=\min_{c_j>0}w_j/c_j\). The point is unchanged, all weights stay nonnegative, and at least one vanishes. Repetition leaves independent columns.

For a matrix \(B\) of independent columns, the weights of a point \(z=Bw\) are \(w=(B^TB)^{-1}B^Tz\), a continuous function of \(z\). A convergent sequence of points with nonnegative weights therefore has a limit with nonnegative weights. So \(K\) is a finite union of closed sets, hence closed.

**A point outside has a separating vector.** Let \(x\notin K\), let \(p\) be a point of \(K\) nearest to \(x\) in Euclidean distance, and set \(y=p-x\ne0\). For \(t\ge0\) the point \(p+ta_j\) is in \(K\), so

\[
|y+ta_j|^2=|y|^2+2t\,y\cdot a_j+t^2|a_j|^2\ge|y|^2 .
\]

Dividing by \(t>0\) and letting \(t\to0\) gives \(y\cdot a_j\ge0\). The point \((1+t)p\) is in \(K\) for small \(t\) of either sign; the same expansion then forces \(y\cdot p=0\). Hence

\[
y\cdot x=y\cdot(p-y)=-|y|^2<0 ,
\]

which is (I). This argument does not use the signs of the entries of \(A\) or \(x\), which matters next.

## Why the two programs have the same value

For feasible \(w\) and \(y\),

\[
-y\cdot x=-y\cdot(x-Aw)-w\cdot A^Ty\le\|x-Aw\|_1 ,
\tag{2}
\]

because \(w\cdot A^Ty\ge0\) and \(|y_i|\le1\). So the maximum in (1) does not exceed the minimum.

If \(r=0\), the choice \(y=0\) gives equality. If \(r>0\), take \(0\le\rho<r\) and consider

\[
Aw+u-v=x,\qquad \sum_i(u_i+v_i)+s=\rho,\qquad w,u,v,s\ge0 .
\]

A solution would give \(\|x-Aw\|_1=\|u-v\|_1\le\rho<r\), which is impossible. The separation result applies to this enlarged system, whose columns are \((a_j,0)\), \((e_i,1)\), \((-e_i,1)\) and \((0,1)\), with \(e_i\) the unit vectors. It supplies \((y,\lambda)\) with

\[
y\cdot a_j\ge0,\quad \lambda+y_i\ge0,\quad \lambda-y_i\ge0,\quad \lambda\ge0,\quad y\cdot x+\lambda\rho<0 .
\]

If \(\lambda\) were zero, then \(y=0\) and the last inequality would read \(0<0\). So \(\lambda>0\), and division by \(\lambda\) gives \(|y_i|\le1\) and \(-y\cdot x>\rho\). Since \(\rho\) can be as close to \(r\) as desired, the maximum is at least \(r\). With (2), the values are equal.

**Meaning of \(r\).** The entries of \(u\) are atoms to add and those of \(v\) atoms to remove. Thus \(r\) is the least number of corrections per target metal atom when the amount deposited is free. It is not the distance between normalized compositions. It does bound that distance: a reachable composition \(x'\) has the form \(Aw\), so \(\|x-x'\|_1\ge r\).

## Scheme

```
input: A (m x n), x, tolerance eps
1  minimize sum(u+v) subject to A w + u - v = x; w,u,v >= 0
   r = minimum
2  if r <= eps:
      minimize sum(w) subject to A w = x; w >= 0
      recompute w from its active columns, in rationals
      if w >= 0 and A w = x: return f = w / sum(w)
3  else:
      minimize y.x subject to A^T y >= 0; -1 <= y_i <= 1
      shift = max(0, max_j( -(y.a_j) / sigma_j ))
      if shift < -(y.x): return y + shift*(1,...,1)
4  return "undecided at this precision"
```

Step 2 picks the recipe with the fewest cycles per deposited atom. If cycle durations \(\tau_j\) differ, replace \(\sum_jw_j\) by \(\sum_j\tau_jw_j\). An optimum with at most \(m\) cycle types exists. To see this, take dependent active columns with \(Ac=0\). Because the uptakes are nonnegative and nonzero, \(c\) has entries of both signs. Choose its overall sign so that \(\sum_j\tau_jc_j\ge0\); the reduction \(w-tc\) then removes a column without raising the cost.

Such a recipe solves a linear system with independent columns. If uptakes and target are entered as rational numbers, \(w\) is rational, and a common denominator gives an integer supercycle. It may be long.

The shift in step 3 removes rounding errors from the certificate. With \(\mathbf 1=(1,\dots,1)\),

\[
(y+\epsilon\mathbf 1)\cdot a_j=y\cdot a_j+\epsilon\sigma_j,\qquad
(y+\epsilon\mathbf 1)\cdot x=y\cdot x+\epsilon .
\]

The stated shift makes all the cycle products nonnegative, and the target product stays negative if the shift is below \(-y\cdot x\). Evaluated in rational arithmetic, this proves impossibility for the entered uptakes without trust in the solver.

**Cost.** Step 1 has \(n+2m\) variables and \(m\) equations; step 3 has \(m\) variables and \(n\) inequalities besides the bounds. Checking a certificate takes about \(mn\) multiplications. If the columns of \(A\) span all \(m\) dimensions, one can instead try every set of \(m\) columns. This takes up to \(\binom nm\) linear solves and is useful as a cross-check for small sets. In 240 random cases with three or four metals and five to seven cycle types, the two methods agreed on every verdict: 73 reachable and 167 impossible.

**Stability.** Keep uptakes in atoms/nm², where they are of order one. For a fixed \(w\), changing \(x\) to \(x'\) changes the residual by at most \(\|x-x'\|_1\), so \(r\) changes by no more than that. The yes/no verdict is nevertheless discontinuous at the edge of the cone. There the solver tolerance matters less than the error of the measured uptakes, treated below.

## Worked example: indium gallium zinc oxide

The uptakes are round model values, in the order In, Ga, Zn:

| cycle | atoms/nm² per cycle |
|---|---|
| ZnO | 0, 0, 6.0 |
| InO | 3.0, 0, 0 |
| InGaO | 2.0, 1.6, 0 |
| GaZnO | 0, 1.5, 3.0 |

The names label cycles, not stoichiometric compounds. There is at first no pure gallium cycle.

**Target 1:1:1.** The program for \(r\) gives zero, and the fastest recipe has weights 0.0333, 0.1667 and 0.0444 nm² for ZnO, InGaO and GaZnO. Multiplication by 90 gives 3, 15 and 4 cycles. The deposit is

\[
\begin{aligned}
\text{In}&:15(2.0)=30,\\
\text{Ga}&:15(1.6)+4(1.5)=30,\\
\text{Zn}&:3(6.0)+4(3.0)=30\ \text{atoms/nm}^2 .
\end{aligned}
\]

ZnO makes up 13.6 % of the cycles but supplies 20 % of the metal atoms, because its uptake is large.

That no recipe is faster can be seen by hand. Give the metals the prices \(\pi=(7/30,\,1/3,\,1/6)\) nm². Then \(\pi\cdot a_j=1\) for ZnO, InGaO and GaZnO, and 0.7 for InO. Every feasible \(w\) therefore obeys \(\sum_jw_j\ge\sum_jw_j\,\pi\cdot a_j=\pi\cdot x=0.2444\) nm², the sum of the weights found.

Enumeration of integer recipes finds no exact supercycle shorter than these 22 cycles. With a rough density of 36 metal atoms/nm³, it is \(90/36=2.5\) nm thick. Among recipes of up to ten cycles, the best has 1 InO, 3 InGaO and 3 GaZnO. Its largest error in a cation fraction is 0.007, so a small tolerance in composition buys a much shorter repeat.

**Target 1:3:2.** Now \(x=(1/6,1/2,1/3)\). The certificate is \(y=(4/5,-1,1/2)\). Its products with the four cycles, in table order, are 3.0, 2.4, 0 and 0 atoms/nm², while

\[
y\cdot x=\frac{4}{30}-\frac12+\frac16=-\frac15 .
\]

In terms of cation fractions, every film from these cycles obeys

\[
\text{Ga}\le0.8\,\text{In}+0.5\,\text{Zn}.
\tag{3}
\]

The right side is 0.3 for the target, which asks for 0.5. The coefficients are the Ga/In ratio of the InGaO cycle and the Ga/Zn ratio of the GaZnO cycle.

Three InGaO and four GaZnO cycles deposit 6.0 In, 10.8 Ga and 12.0 Zn atoms/nm². The target with the same In and Zn needs 18.0 Ga, for a total of 36.0. The missing 7.2 atoms are 0.2 of that total. This recipe attains residual 0.2 and the certificate attains 0.2, so by (2) both are optimal and \(r=0.2\).

As a normalized film, the same deposit is \((0.208,0.375,0.417)\), at summed absolute distance 0.25 from the target. It is not the nearest film in that sense: equal atom shares from InGaO and GaZnO give \((0.278,0.389,0.333)\), at distance 0.22. If the closest film is wanted, add the equation \(\sum_j\sigma_jw_j=1\) to step 1; \(Aw\) is then itself a composition. The residual without this equation instead gives the smallest correction in atoms. Here it is gallium alone, so a pure gallium cycle can supply it, though other new cycles may also make the target reachable.

**Choosing a new cycle.** If a proposed cycle has \(y\cdot a_{\rm new}\ge0\), the old certificate still holds and the cycle cannot help. For example, uptakes \((2,1,1)\) give \(1.6-1+0.5=1.1\), and the target stays out of reach.

A negative product is necessary but need not suffice. The uptakes \((0,1.6,3.0)\) give \(-0.1\), yet all cycles then obey \(\text{Ga}\le0.8\,\text{In}+0.533\,\text{Zn}\), whose right side is 0.311 at the target. A failed proposal yields a new certificate, against which the next can be screened.

A GaO cycle with 2.4 Ga atoms/nm² gives \(-2.4\), and here it does suffice. Three such cycles supply the missing 7.2 atoms. The recipe is 3 InGaO, 4 GaZnO and 3 GaO, ten cycles in all.

## Uptake errors and order dependence

Surface chemistry can break additivity: uptake can depend on which oxide lies underneath. The bounds below cover such changes in uptake, but not cycles that remove metal deposited earlier, by cation exchange or etching. Suppose each uptake, at each occurrence of a cycle, lies within a factor \(1\pm\delta\) of its nominal value, with \(0\le\delta<1\). Write a prime for the actual amount. For one occurrence, (3) gives

\[
\text{Ga}'\le(1+\delta)\text{Ga}
\le(1+\delta)(0.8\,\text{In}+0.5\,\text{Zn})
\le k(0.8\,\text{In}'+0.5\,\text{Zn}'),
\quad k=\frac{1+\delta}{1-\delta}.
\]

The last step uses \(\text{In}\le\text{In}'/(1-\delta)\) and the same for Zn. Summing over occurrences gives the weakened bound for the whole film, for any order.

The 1:3:2 target needs \(k\ge0.5/0.3=5/3\). Solving \(k=(1+\delta)/(1-\delta)\) for \(\delta\) gives \(\delta=(k-1)/(k+1)=25\,\%\). Below this error the impossibility stands, even with order-dependent growth.

The 1:1:1 verdict is weaker. Take errors that are fixed for each cycle type. In the composition triangle, the reachable region has three sides along the triangle's edges, where one metal is absent; changing nonzero uptakes leaves them there. Only the side joining InGaO to GaZnO moves. In the worst case its two coefficients fall by the factor \(k\), and the target remains reachable if \(1/3\le(0.8+0.5)/(3k)\), that is \(k\le1.3\). This gives \(\delta=0.3/2.3=13\,\%\).

At a rough surface effect of 20 %, \(k=1.5\), so "impossible" is secure and "reachable" is not. Of the 64 extreme sets obtained by moving each of the six nonzero uptakes up or down by 20 %, four lose the 1:1:1 target. They are those in which both mixed cycles lose gallium and gain the other metal; the two pure uptakes are then free, which gives \(2^2\) sets.

Order dependence was also tested on 4000 random six-cycle sequences, with uptake factors of 0.8 or 1.2 set by the present and previous cycle. The largest ratio \(\text{Ga}/(0.8\,\text{In}+0.5\,\text{Zn})\) was 1.39. This breaks the additive bound of 1, but respects the limit 1.5 and falls short of the required 1.67.

For a general cycle set, the robust certificate is again a linear program. Write \(y=y^+-y^-\) with \(y^\pm\ge0\) and require

\[
(1-\delta)\,y^+\cdot a_j-(1+\delta)\,y^-\cdot a_j\ge0
\quad\text{for all }j .
\]

The left side is a lower bound on \(y\cdot a_j'\) for any uptake in the band. If also \(y\cdot x<0\), no sequence within the band reaches the target.

## Failure modes in a real film

**The recipe drifts when the order changes.** Suppose Zn uptake falls by 20 % whenever the preceding cycle contained no Zn, and keep the counts 15:4:3. In blocked order (all InGaO, then all GaZnO, then all ZnO) only the first GaZnO cycle is affected: Zn drops from 30 to 29.4 atoms/nm² and its fraction to \(29.4/89.4=0.329\). An evenly spread order is not unique; in the one used here every Zn-bearing cycle follows InGaO, and other even spacings give somewhat different numbers. Zn drops to 24 atoms/nm² and its fraction to \(24/84=0.286\).

The cure is to measure uptakes in the sequence that will be used and solve again. The new counts can themselves change the uptakes, so the result must be checked in the new sequence and the step repeated if needed. With the reduced values 4.8 for ZnO and 3.0 → 2.4 for the Zn part of GaZnO, the counts 60 InGaO, 16 GaZnO and 17 ZnO deposit 120 atoms/nm² of each metal. The 33 Zn-bearing cycles can still each follow an InGaO cycle, so the solution is consistent with the uptakes assumed. This repeat of 93 cycles is about 10 nm thick. A shorter consistent one is 2 ZnO, 6 InO, 15 InGaO and 16 GaZnO, with 48 atoms/nm² of each metal in 39 cycles; its 18 Zn-bearing cycles can each follow one of the 21 Zn-free cycles.

**The average hides layering.** With fixed uptakes and no interdiffusion, consider any eight consecutive cycles of the repeated 22-cycle sequence, on average 0.9 nm of film. In the spread order a cation fraction departs from 1/3 by up to 0.14; in blocked order by up to 0.42. Of these two orders, the spread one has less layering and, in the Zn-loss model above, the larger composition error. It is not the best compromise. The order GaZnO, ZnO, 5 InGaO, GaZnO, ZnO, 5 InGaO, GaZnO, ZnO, GaZnO, 5 InGaO has a largest departure of 0.10, and only three GaZnO cycles lose Zn, giving a fraction \(28.2/88.2=0.320\); it improves on the spread order in both respects. Over all orders of these 22 cycles a trade-off remains at the extremes: the least departure, 0.05, occurs only with a Zn fraction of 0.291 or less, and the fraction 0.329 only with a departure of 0.42. Order has to be chosen with both in view.

**Relation to practice.** In-Ga-Zn oxides are used as thin-film transistor channels. The example's growth of 0.07 to 0.17 nm per cycle, computed with one common density for all the oxides, is in the rough range of oxide ALD, but the mixed-cycle uptakes are chosen numbers and depend in practice on precursors, doses and temperature. A reactor with working In, Ga and Zn oxide cycles has no additive obstruction; the missing gallium cycle is a restriction of this example. The density of 36 nm⁻³ is also rough: a less dense film is thicker in inverse proportion, with the same verdict. Real growth can also break the assumption of order-independent uptake; the assumed 20 % Zn loss moves the Zn fraction from 0.333 to as low as 0.286 in the two orders compared. Uptakes that also vary with film thickness, as during nucleation on the substrate, need separate treatment for a film of only a few supercycles.

The numerical output below lists the weights, certificates and error thresholds.

## Table of computed values

```
random tests: reachable 73  impossible 167
largest primal-dual gap in random tests: 1.4e-14
uptakes In Ga Zn (atoms/nm^2 per cycle):
  ZnO    0.0 0.0 6.0  growth 0.167 nm
  InO    3.0 0.0 0.0  growth 0.083 nm
  InGaO  2.0 1.6 0.0  growth 0.100 nm
  GaZnO  0.0 1.5 3.0  growth 0.125 nm
  added GaO cycle 0.0 2.4 0.0  growth 0.067 nm
rough cation density: 36 nm^-3
cycle order in lists below: ZnO InO InGaO GaZnO (GaO)
TARGET 1:1:1
weights w (nm^2): 0.0333 0.0000 0.1667 0.0444
cycle fractions: 0.1364 0.0000 0.6818 0.1818
share of metal atoms by cycle: 0.2000 0.0000 0.6000 0.2000
shortest exact supercycle, counts: [ 3  0 15  4] total 22
deposit In Ga Zn (atoms/nm^2): 30.0 30.0 30.0
supercycle thickness: 2.50 nm
TARGET 1:3:2, four cycles
target fractions: 0.1667 0.5000 0.3333
shortfall r (atoms per target metal atom): 0.2000
certificate y (In Ga Zn): 4/5 -1 1/2
y.a for each cycle (atoms/nm^2): 3.00 2.40 0.00 0.00
y.x for the target: -1/5
composition bound: Ga <= 0.80 In + 0.50 Zn
deposit of least residual, unnormalized: 0.1667 0.3000 0.3333
same deposit as cation fractions: 0.2083 0.3750 0.4167
best residual, all recipes up to 12 cycles: 0.2000
TARGET 1:3:2 with GaO cycle added
y.a of GaO cycle: -2.40 atoms/nm^2
cycle fractions: 0.0000 0.0000 0.3000 0.4000 0.3000
shortest exact supercycle, counts: [0 0 3 4 3] total 10
NEGLECTED EFFECTS
uptake error that can undo 'reachable' (1:1:1): 13.0 %
uptake error that can undo 'impossible' (1:3:2): 25.0 %
assumed rough surface effect: 20 %
1:1:1 lost in 4 of 64 extreme uptake sets at that size
Ga/(0.8 In+0.5 Zn): largest seen 1.389, limit 1.500, needed 1.667
best 1:1:1 recipe up to 10 cycles: [0 1 3 3] error 0.0073
depth window: 8 cycles, mean 0.91 nm
largest fraction deviation: spread 0.137, blocked 0.424
fractions with Zn loss, spread order: 0.3571 0.3571 0.2857
fractions with Zn loss, blocked order: 0.3356 0.3356 0.3289
```
